# Urbach energy from a tenfold fall of the absorption edge

## Problem

Below the onset of strong absorption, the absorption coefficient $\alpha$ of an amorphous semiconductor often falls exponentially as the photon energy $E$ is lowered. This part of the spectrum is called the Urbach edge and is described by

$$
\alpha(E)=\alpha_{\rm ref}\,\exp\!\left(\frac{E-E_{\rm ref}}{E_U}\right),\qquad E_U>0 .
$$

Here $\alpha_{\rm ref}$ is the absorption coefficient at a reference energy $E_{\rm ref}$ on the edge, and $E_U$ is the Urbach energy. On a certain film, $\alpha$ falls tenfold when $E$ is lowered by $0.15$ eV. Both readings lie on the exponential part of the edge.

**(a)** Calculate the Urbach energy.

**(b)** The upper reading is $10000\ \mathrm{cm^{-1}}$ at $3.15$ eV. Find the absorption coefficient at one Urbach energy below this point, at $3.00$ eV and at $2.85$ eV. Over what interval would $\alpha$ fall tenfold if the Urbach energy were itself $0.15$ eV?

**(c)** Consider a model in which the conduction band has a sharp edge and the valence band has an exponential tail of width $w$. Let $\varepsilon$ be the electron energy measured upward from the point where the tail joins the valence band. Up to constant factors, the densities of states are

$$
g_v(\varepsilon)=
\begin{cases}
\sqrt{w/2}\;\mathrm e^{-\varepsilon/w}, & \varepsilon>0,\\[2pt]
\sqrt{w/2-\varepsilon}, & \varepsilon\le 0,
\end{cases}
\qquad
g_c(\varepsilon)=\sqrt{\varepsilon-E_0}\quad(\varepsilon>E_0),
$$

with $g_c=0$ below the conduction edge $E_0$. The valence states are full, the conduction states are empty, and every transition between them has the same strength. Find the absorption for $E<E_0$ and relate $E_U$ to $w$.

**(d)** In the same model, take $E_0=3.20$ eV and set $w$ so that the edge has the Urbach energy found in (a). Numerical integration then gives $\alpha(3.40\ \mathrm{eV})/\alpha(3.25\ \mathrm{eV})=4.58$. What energy does the method of (a) return for this pair of readings, and why does it differ from $w$?

## Solution

### (a) The Urbach energy

Let $E_2$ be the upper photon energy and $E_1$ the lower one. The exponential law holds at both, so

$$
\alpha(E_2)=\alpha_{\rm ref}\,\mathrm e^{(E_2-E_{\rm ref})/E_U},\qquad
\alpha(E_1)=\alpha_{\rm ref}\,\mathrm e^{(E_1-E_{\rm ref})/E_U}.
$$

Dividing the first equation by the second removes $\alpha_{\rm ref}$. In the exponent the two terms in $E_{\rm ref}$ cancel as well:

$$
\frac{\alpha(E_2)}{\alpha(E_1)}
=\exp\!\left(\frac{E_2-E_{\rm ref}-E_1+E_{\rm ref}}{E_U}\right)
=\exp\!\left(\frac{E_2-E_1}{E_U}\right).
$$

The choice of reference point therefore has no effect on the answer, and neither the gap nor the absolute size of $\alpha$ is needed. Taking the natural logarithm of both sides gives

$$
\ln\frac{\alpha(E_2)}{\alpha(E_1)}=\frac{E_2-E_1}{E_U},
\qquad\text{so}\qquad
E_U=\frac{E_2-E_1}{\ln[\alpha(E_2)/\alpha(E_1)]}.
$$

Both the numerator and the logarithm are positive, because the absorption is larger at the larger photon energy. For a ratio of 10 and an interval of $0.15$ eV,

$$
E_U=\frac{0.15\ \mathrm{eV}}{\ln 10}
=\frac{0.15\ \mathrm{eV}}{2.3026}
=0.0651\ \mathrm{eV}\approx 65\ \mathrm{meV}.
$$

The natural logarithm appears because $E_U$ is defined through the exponential function: it is the interval over which $\alpha$ changes by the factor $\mathrm e$. A tenfold change needs an interval $\ln 10$ times as long. On a plot of $\log_{10}\alpha$ against $E$, the edge is a straight line of slope $1/(E_U\ln 10)$. The interval read off for one decade must therefore be divided by $\ln 10$.

The tenfold fall refers to the absorption coefficient and not to the transmitted light. If reflection is neglected, a film of thickness $d$ transmits the fraction $T=\mathrm e^{-\alpha d}$, so $\alpha=-(\ln T)/d$. A tenfold fall of $\alpha$ is a tenfold fall of $-\ln T$, and the transmitted fraction itself rises.

The formula also shows how reading errors enter. At a fixed ratio, $E_U$ is proportional to the interval, so a given relative error in the interval gives the same relative error in $E_U$. At a fixed interval, write $r$ for the ratio. A small change $\delta r$ gives

$$
\frac{\delta E_U}{E_U}=-\frac{1}{\ln r}\,\frac{\delta r}{r}.
$$

For $r=10$, the relative error of the ratio is reduced by the factor $2.3$. For two readings close together, $\ln r$ is small and the same error is magnified. Readings at least a decade apart are preferable for this reason, as long as both remain on the exponential part.

### (b) Reading the edge

With the upper reading as the reference, the absorption at a distance $\Delta$ below $3.15$ eV is

$$
\alpha(3.15\ \mathrm{eV}-\Delta)=10000\ \mathrm{cm^{-1}}\times\mathrm e^{-\Delta/E_U}.
$$

For $\Delta=E_U$, the exponential is $\mathrm e^{-1}$ and the absorption is $3679\ \mathrm{cm^{-1}}$.

For $\Delta=0.15$ eV, the exponent is $-\ln 10$. The absorption at $3.00$ eV is then $1000\ \mathrm{cm^{-1}}$, which restates the given fall.

For $\Delta=0.30$ eV, the exponent is $-2\ln 10=-\ln 100$, and the absorption at $2.85$ eV is $100\ \mathrm{cm^{-1}}$.

Equal steps in energy give equal factors in $\alpha$. This last value has a practical use. Two readings can be joined by an exponential whatever the true shape of the curve, so they cannot show that the edge is exponential. A third reading can contradict it. If the absorption measured at $2.85$ eV were well above $100\ \mathrm{cm^{-1}}$, a single exponential would not describe the whole range.

One possible cause is a constant background $b>0$, for example from light scattered out of the beam and counted as absorbed. The apparent ratio of two readings is then

$$
\frac{\alpha(E_2)+b}{\alpha(E_1)+b}<\frac{\alpha(E_2)}{\alpha(E_1)} .
$$

To verify the inequality, multiply out the positive denominators. The products $\alpha(E_1)\alpha(E_2)$ cancel, and what remains is $b\,\alpha(E_1)<b\,\alpha(E_2)$, which is true. A smaller ratio has a smaller logarithm, so the background makes the apparent Urbach energy too large.

If the Urbach energy were itself $0.15$ eV, the interval for a tenfold fall would follow from $\mathrm e^{-\Delta/E_U}=1/10$:

$$
\Delta=E_U\ln 10=0.15\ \mathrm{eV}\times2.3026=0.3454\ \mathrm{eV}.
$$

Such an edge would fall by the factor $\mathrm e$ over $0.15$ eV, and not by the factor 10. It is more than twice as broad as the edge in the problem.

### (c) An exponential tail of states

The two pieces of $g_v$ join smoothly. At $\varepsilon=0$ both equal $\sqrt{w/2}$. The slope of the tail there is $-\sqrt{w/2}/w$, and the slope of the band is $-1/(2\sqrt{w/2})$. They are equal because $2\sqrt{w/2}\,\sqrt{w/2}=w$.

A photon of energy $E$ lifts an electron from a valence state at $\varepsilon$ to a conduction state at $\varepsilon+E$. Since all transitions have the same strength, $\alpha$ is proportional to the number of such pairs of states, which is the joint density of states

$$
J(E)=\int g_v(\varepsilon)\,g_c(\varepsilon+E)\,d\varepsilon .
$$

The final state must lie above the conduction edge, so $\varepsilon+E>E_0$, or $\varepsilon>E_0-E$. For $E<E_0$ this lower limit is positive, and every contributing valence state belongs to the tail:

$$
J(E)=\sqrt{\frac w2}\int_{E_0-E}^{\infty}\mathrm e^{-\varepsilon/w}\sqrt{\varepsilon+E-E_0}\;d\varepsilon .
$$

Let $u=\varepsilon+E-E_0$ be the energy of the final state above the conduction edge. Then $d\varepsilon=du$, the lower limit becomes $u=0$, and $\varepsilon=u+E_0-E$. The exponential splits into a factor that depends on $E$ and one that does not:

$$
J(E)=\sqrt{\frac w2}\;\mathrm e^{(E-E_0)/w}\int_0^\infty\sqrt u\,\mathrm e^{-u/w}\,du .
$$

The remaining integral does not contain $E$. In this model the absorption below $E_0$ is therefore

$$
\alpha(E)\propto \mathrm e^{(E-E_0)/w},\qquad\text{and hence}\qquad E_U=w .
$$

The square root in $g_c$ affects the size of the absorption but not the slope of $\ln\alpha$. Lowering the photon energy moves the required initial states farther up the tail, where there are fewer of them, and $\alpha$ falls at the same rate as the tail.

The integrand also shows which tail states are involved. The final energies $u$ carry the weight $\sqrt u\,\mathrm e^{-u/w}$. Integration by parts gives

$$
\int_0^\infty u^{3/2}\mathrm e^{-u/w}du
=\Big[-w\,u^{3/2}\mathrm e^{-u/w}\Big]_0^\infty+\frac{3w}{2}\int_0^\infty u^{1/2}\mathrm e^{-u/w}du .
$$

The bracket vanishes at both limits, so the mean of $u$ is $3w/2$. The initial states lie on average at $\varepsilon=E_0-E+3w/2$. With $E_0=3.20$ eV and $w=0.0651$ eV, a photon of $3.00$ eV draws on tail states that lie on average about $0.30$ eV above the joining point.

The result can be checked numerically, without splitting the exponential. When $J(E)$ is integrated by quadrature for $w=0.0651$ eV and the point of tenfold fall below $3.15$ eV is searched for, the interval found is $0.1500$ eV, as given in the problem. A narrower tail with $w=0.030$ eV gives $0.0691$ eV, which is $0.030$ eV times $\ln 10$. These values are in the numerical output.

Three points limit the reading of $E_U$ as a tail width. First, the slope does not identify the band that has the tail. If the conduction band had the exponential tail and the valence band the sharp edge, the integral would be the mirror image of the one above and the absorption would have the same form. Second, the transition strength was taken as constant. If $\alpha$ were instead proportional to $J(E)/E$, its logarithmic slope would be

$$
\frac{d\ln\alpha}{dE}=\frac1w-\frac1E .
$$

Relative to $1/w$, the correction is $w/E$. For $w=0.0651$ eV and $E$ near 3 eV, this is about 2 percent. The Urbach energy would then exceed the tail width by about that fraction. Third, the conduction edge was taken as sharp, whereas in amorphous films both bands generally have tails. States in the valence band itself can then absorb below $E_0$, because final states are available in the conduction tail. The valence density falls more slowly there than in its tail, so the edge is no longer strictly exponential and two readings give an energy above $w$. The same argument with the bands exchanged puts it above the width of the conduction tail too. The excess is small if one tail is much narrower than the other.

### (d) Readings above the edge

Inserting the given ratio into the formula of (a) yields an apparent energy

$$
E_{\rm app}=\frac{3.40\ \mathrm{eV}-3.25\ \mathrm{eV}}{\ln 4.58}
=\frac{0.15\ \mathrm{eV}}{1.52}=0.099\ \mathrm{eV}.
$$

This is about half as large again as the tail width of $0.065$ eV, although the tail width and the interval between the readings are the same as before.

The reason follows from the logarithmic slope of $J$. Let $x=E-E_0$, which is now positive. In terms of $u$, the initial state lies at $\varepsilon=u-x$, and

$$
J=\int_0^\infty\sqrt u\;g_v(u-x)\,du .
$$

Differentiating with respect to $x$ brings out a minus sign from the argument of $g_v$. Dividing by $J$ gives

$$
\frac{d\ln J}{dx}=
\frac{\displaystyle\int_0^\infty\sqrt u\;g_v(u-x)\,s(u-x)\,du}
{\displaystyle\int_0^\infty\sqrt u\;g_v(u-x)\,du},
\qquad
s(\varepsilon)=-\frac{1}{g_v}\frac{dg_v}{d\varepsilon}.
$$

The slope of $\ln J$ is thus an average of $s$, the local rate at which the valence density falls, taken with positive weights. In the tail, $s=1/w$. In the band, where $\varepsilon<0$,

$$
s(\varepsilon)=\frac{1}{\sqrt{w/2-\varepsilon}}\cdot\frac{1}{2\sqrt{w/2-\varepsilon}}
=\frac{1}{w-2\varepsilon}=\frac{1}{w+2|\varepsilon|}<\frac1w .
$$

For $x>0$, band states with $-x<\varepsilon<0$ take part, and they pull the average below $1/w$. Integrating the slope from $E_1$ to $E_2$ then gives $\ln[J(E_2)/J(E_1)]<(E_2-E_1)/w$, and therefore $E_{\rm app}>w$. The argument needs the upper reading to lie above $E_0$, but not the lower one, so a pair that straddles $E_0$ also gives too large a value.

Far above the edge the tail no longer matters. For $x\gg w$, the leading contribution comes from band states with $g_v\approx\sqrt{x-u}$, and

$$
J\approx\int_0^x\sqrt{u(x-u)}\,du=\frac{\pi x^2}{8},
$$

because the integrand traces a semicircle of radius $x/2$, whose area is $\tfrac12\pi(x/2)^2$. The logarithmic slope is then $2/x$. Two close readings in this region would return an apparent energy near $x/2$, which grows with photon energy and, to leading order, does not depend on $w$.

The value of 65 meV found in (a) therefore rests on the condition that both readings lie on the straight part of the plot of $\log_{10}\alpha$ against $E$. In this model, that part ends at $E_0$.

## Computed values

```
Interval for tenfold fall, given: 0.15 eV
Natural logarithm of 10: 2.3026
Urbach energy: 0.0651 eV
Urbach energy: 65.1 meV
Model energy E0: 3.20 eV
Tenfold interval found on model curve: 0.1500 eV
Narrower tail width: 0.030 eV
Its tenfold interval: 0.0691 eV
Tenfold interval if tail width were 0.15 eV: 0.3454 eV
Absorption at 3.15 eV (scaled): 10000 cm^-1
Absorption one Urbach energy lower: 3679 cm^-1
Absorption at 3.00 eV: 1000.0 cm^-1
Absorption at 2.85 eV: 100.0 cm^-1
Readings above E0: 3.25 and 3.40 eV
Absorption ratio of these readings: 4.58
Apparent energy from these readings: 0.0986 eV
```
